# Global and localized scaling corrections for fractional charge in density functionals: verification in Python

```python
"""
Result under test: scaling corrections for deviations from linearity in fractional
charge. They restore linearity exactly only where the parent energy is quadratic in
the occupations (constant curvature); with Dirac exchange a small deviation remains.
  Global:    dE = kappa f (1-f) / 2, zero at integer f.
  Localized: dE = 1/2 sum_ij kappa_ij lambda_ij (delta_ij - lambda_ij).
f: frontier occupation; kappa: curvature; lambda: one-spin density matrix in
localized orbitals. The parent functional is Hartree plus spin-polarized Dirac
exchange, without correlation. Hartree atomic units are used throughout.
"""
from itertools import combinations
import numpy as np
from scipy.linalg import eigh
from scipy.constants import physical_constants
from pyscf import gto, dft

EV = physical_constants["Hartree energy in eV"][0]
CX = 0.75 * (6 / np.pi) ** (1 / 3)
TAU = 6 * (1 - 2 ** (-1 / 3))
BASIS = [[0, [0.03 * 2.6 ** k, 1.0]] for k in range(10)]
BASIS += [[1, [0.1 * 3.0 ** k, 1.0]] for k in range(3)]


def scaling_energy(kappa, lam):
    return 0.5 * np.sum(kappa * lam * (np.eye(len(lam)) - lam))


def scaling_hamiltonian(kappa, lam):
    return kappa * (0.5 * np.eye(len(lam)) - lam)


class OneOrbitalSystem:
    """Protons on the z axis and one spin orbital with occupation f."""

    def __init__(self, heights):
        atoms = [["H", (0.0, 0.0, z)] for z in heights]
        mol = gto.M(atom=atoms, unit="Bohr", basis={"H": BASIS},
                    charge=len(heights) - 1, spin=1, verbose=0)
        self.mol = mol
        self.kinetic = mol.intor("int1e_kin")
        self.core = self.kinetic + mol.intor("int1e_nuc")
        self.overlap = mol.intor("int1e_ovlp")
        self.eri = mol.intor("int2e")
        self.nuclear = mol.energy_nuc()
        grid = dft.gen_grid.Grids(mol)
        grid.level = 4
        grid.build()
        self.weights = grid.weights
        self.ao = mol.eval_gto("GTOval_sph", grid.coords)

    def coulomb(self, c):
        return np.tensordot(self.eri, np.outer(c, c), axes=2)

    def density(self, c):
        return (self.ao @ c) ** 2

    def energy(self, c, f):
        exchange = -CX * np.sum(self.weights * (f * self.density(c)) ** (4 / 3))
        hartree = 0.5 * f ** 2 * (c @ self.coulomb(c) @ c)
        return f * (c @ self.core @ c) + hartree + exchange + self.nuclear

    def fock(self, c, f):
        potential = -(4 / 3) * CX * (f * self.density(c)) ** (1 / 3)
        vx = self.ao.T @ (self.ao * (self.weights * potential)[:, None])
        return self.core + f * self.coulomb(c) + vx

    def lowest(self, matrix, space):
        e, v = eigh(space.T @ matrix @ space, space.T @ self.overlap @ space)
        return e[0], space @ v[:, 0]

    def solve(self, f, space=None):
        if space is None:
            space = np.eye(len(self.core))
        matrix = self.core.copy()
        for _ in range(200):
            _, c = self.lowest(matrix, space)
            change = self.fock(c, f) - matrix
            if np.max(np.abs(space.T @ change @ space)) < 1e-8:
                break
            matrix = matrix + 0.7 * change
        else:
            raise AssertionError("self-consistency not reached")
        eps, c = self.lowest(matrix, space)
        return self.energy(c, f), eps, c, matrix

    def kappa(self, orbitals):
        n = orbitals.shape[1]
        result = np.zeros((n, n))
        rho = [self.density(orbitals[:, i]) for i in range(n)]
        for j in range(n):
            vj = self.coulomb(orbitals[:, j])
            for i in range(n):
                cross = np.sum(self.weights * (rho[i] * rho[j]) ** (2 / 3))
                result[i, j] = (orbitals[:, i] @ vj @ orbitals[:, i]
                                - 2 * TAU * CX / 3 * cross)
        return result


# Exchange constant against an independent functional library.
sample = np.array([0.02, 0.3, 1.7])
library = dft.libxc.eval_xc("LDA,", np.array([sample, 0 * sample]), spin=1)[0]
assert np.allclose(np.ravel(library), -CX * sample ** (1 / 3), rtol=1e-6)

# Hydrogen atom with fractional charge.
atom = OneOrbitalSystem([0.0])
e_one, eps_one, c_one, _ = atom.solve(1.0)
e_half, eps_half, c_half, _ = atom.solve(0.5)
assert abs(e_one + c_one @ atom.kinetic @ c_one) < 5e-4  # virial theorem
nodes, gauss = np.polynomial.legendre.leggauss(8)


def energy_from_eigenvalues(f):
    # The substitution occupation = u**3 removes the cube-root behaviour at zero.
    top = f ** (1 / 3)
    u = 0.5 * top * (nodes + 1)
    eps = np.array([atom.solve(x ** 3)[1] for x in u])
    return np.sum(0.5 * top * gauss * 3 * u ** 2 * eps)


janak_one, janak_half = energy_from_eigenvalues(1.0), energy_from_eigenvalues(0.5)
assert abs(janak_one - e_one) < 2e-5 and abs(janak_half - e_half) < 2e-5
kappa_eff = 8 * (0.5 * e_one - e_half)
kappa_from_one = atom.kappa(c_one[:, None])[0, 0]
kappa_from_half = atom.kappa(c_half[:, None])[0, 0]
for orbital, value in ((c_one, kappa_from_one), (c_half, kappa_from_half)):
    frozen_gap = 0.5 * atom.energy(orbital, 1.0) - atom.energy(orbital, 0.5)
    assert abs(frozen_gap - value / 8) < 1e-9
assert kappa_from_one < kappa_eff < kappa_from_half

print(f"Exchange constant C_x = {CX:.6f}; tau = {TAU:.6f}")
print(f"H atom, parent: E(1) = {e_one:.6f} Ha, E(1/2) = {e_half:.6f} Ha")
print(f"H atom eigenvalues: eps(1) = {eps_one:.6f}, eps(1/2) = {eps_half:.6f} Ha")
print(f"Integral of eps over f: to 1 {janak_one:.6f}, to 1/2 {janak_half:.6f} Ha")
print(f"Effective curvature from E(1), E(1/2) = {kappa_eff:.6f} Ha")
print(f"Frozen curvature, orbital of f=1   = {kappa_from_one:.6f} Ha")
print(f"Frozen curvature, orbital of f=1/2 = {kappa_from_half:.6f} Ha")
for f in (0.25, 0.5, 0.75):
    deviation = f * e_one - atom.solve(f)[0]
    parabola = 0.5 * kappa_eff * f * (1 - f)
    assert abs(deviation - parabola) < 0.15 * parabola
    print(f"f={f:.2f}: line minus E = {deviation:.6f}, parabola = {parabola:.6f} Ha")

# Stretched hydrogen molecular ion.
for distance in (10.0, 20.0):
    ion = OneOrbitalSystem([-distance / 2, distance / 2])
    labels = ion.mol.ao_labels()
    size = len(labels) // 2
    mirror = np.diag([-1.0 if "pz" in s else 1.0 for s in labels[:size]])
    even = np.vstack([np.eye(size), mirror]) / np.sqrt(2)
    odd = np.vstack([np.eye(size), -mirror]) / np.sqrt(2)
    e_ion, eps_g, c_g, fock = ion.solve(1.0, even)
    eps_u, c_u = ion.lowest(fock, odd)
    canonical = np.column_stack([c_g, c_u])
    local = canonical @ np.array([[1, 1], [1, -1]]) / np.sqrt(2)
    density_matrix = np.outer(c_g, c_g)

    def occupation(orbitals):
        half = ion.overlap @ orbitals
        return half.T @ density_matrix @ half

    lam = occupation(local)
    kap = ion.kappa(local)
    kap_canonical = ion.kappa(canonical)
    global_term = scaling_energy(kap_canonical, occupation(canonical))
    local_term = scaling_energy(kap, lam)
    assert abs(global_term) < 1e-9
    assert np.allclose(np.abs(lam), 0.5, atol=1e-8)
    assert abs(local_term - (kap[0, 0] - kap[0, 1]) / 4) < 1e-6
    # Independent endpoint: the parent energy with the whole electron on one site.
    one_site = ion.energy(local[:, 0], 1.0)
    corrected = e_ion + local_term
    assert abs(corrected - one_site) < (5e-3 if distance < 15 else 1e-4)
    g_local = local.T @ ion.overlap @ c_g
    shift = g_local @ scaling_hamiltonian(kap, lam) @ g_local
    print(f"H2+ at R = {distance:.0f} bohr: parent E = {e_ion:.6f} Ha")
    print(f"  lambda_11 = {lam[0, 0]:.4f}, lambda_12 = {lam[0, 1]:.4f}")
    print(f"  kappa_11 = {kap[0, 0]:.6f}, kappa_12 = {kap[0, 1]:.6f} Ha")
    print(f"  curvature of delocalized orbital = {kap_canonical[0, 0]:.6f} Ha")
    print(f"  global correction = {abs(global_term):.6f} Ha")
    print(f"  localized correction = {local_term:.6f} Ha = {local_term * EV:.3f} eV")
    print(f"  E minus parent H atom: before {e_ion - e_one:.6f},"
          f" after {corrected - e_one:.6f} Ha")
    print(f"  parent energy, electron on one site = {one_site:.6f} Ha")
    print(f"  orbital energy {eps_g:.6f}, shift {shift:.6f},"
          f" sum {eps_g + shift:.6f} Ha")
    print(f"  parent removal reference E_H - 1/R = {e_one - 1 / distance:.6f} Ha")
    if distance < 15:
        z = ion.mol.intor("int1e_r")[2]
        r2 = ion.mol.intor("int1e_r2")
        dipole = abs(c_g @ z @ c_u)
        gap = eps_u - eps_g
        assert gap > 0
        start = np.trace(canonical.T @ r2 @ canonical)
        for angle in (0.3, np.pi / 4):
            turn = np.array([[np.cos(angle), -np.sin(angle)],
                             [np.sin(angle), np.cos(angle)]])
            mixed = canonical @ turn
            spread = (np.trace(mixed.T @ r2 @ mixed)
                      - np.sum(np.diag(mixed.T @ z @ mixed) ** 2))
            sine2 = np.sin(2 * angle) ** 2
            assert abs(spread - start + 2 * dipole ** 2 * sine2) < 1e-6
            level = np.diag([eps_g, eps_u])
            variance = (np.trace(turn.T @ level @ level @ turn)
                        - np.sum(np.diag(turn.T @ level @ turn) ** 2))
            assert abs(variance - 0.5 * gap ** 2 * sine2) < 1e-12
        print(f"  dipole length d = {dipole:.4f} bohr, gap = {gap:.3e} Ha")
        print(f"  localization limit w = 4d^2/gap^2 ="
              f" {4 * dipole ** 2 / gap ** 2:.3e} bohr^2/Ha^2")
    else:
        expected = (kappa_from_half - kappa_eff) / 4
        assert abs(corrected - e_one - expected) < 2e-4
        assert abs(eps_g + shift - (eps_half - 1 / distance)) < 2e-4
        print(f"  relaxation error predicted from atom = {expected:.6f} Ha")

# Many electrons: explicit average over integer site configurations.
sites, electrons, spacing, onsite, fraction = 6, 2, 2.0, 0.5, 0.4
position = spacing * np.arange(sites)
separation = position[:, None] - position[None, :]
kappa_chain = 1 / np.sqrt(onsite ** -2 + separation ** 2)
hopping = -np.eye(sites, k=1) - np.eye(sites, k=-1)
levels = np.linalg.eigh(hopping)[1]


def configuration_average(orbitals):
    total = 0.0
    for chosen in combinations(range(sites), orbitals.shape[1]):
        probability = np.linalg.det(orbitals[list(chosen)]) ** 2
        total += probability * 0.5 * np.sum(kappa_chain[np.ix_(chosen, chosen)])
    return total


def mean_field(lam):
    return 0.5 * np.diag(lam) @ kappa_chain @ np.diag(lam)


occupied, frontier = levels[:, :electrons], levels[:, electrons]
average_n = configuration_average(occupied)
average_next = configuration_average(levels[:, :electrons + 1])
lam_n = occupied @ occupied.T
lam_next = lam_n + np.outer(frontier, frontier)
lam_f = lam_n + fraction * np.outer(frontier, frontier)
for matrix, target in ((lam_n, average_n), (lam_next, average_next),
                       (lam_f, (1 - fraction) * average_n + fraction * average_next)):
    assert abs(mean_field(matrix) + scaling_energy(kappa_chain, matrix) - target) < 1e-12
kappa_frontier = frontier ** 2 @ kappa_chain @ frontier ** 2
line_gap = ((1 - fraction) * mean_field(lam_n) + fraction * mean_field(lam_next)
            - mean_field(lam_f))
global_chain = 0.5 * kappa_frontier * fraction * (1 - fraction)
assert abs(line_gap - global_chain) < 1e-12
diagonal = np.diag(kappa_chain)
pair_form = 0.25 * np.sum((diagonal[:, None] + diagonal[None, :]
                           - 2 * kappa_chain) * lam_n ** 2)
assert abs(pair_form - scaling_energy(kappa_chain, lam_n)) < 1e-12
assert abs(scaling_energy(np.ones((sites, sites)), lam_n)) < 1e-12
slope = (frontier ** 2 @ kappa_chain @ np.diag(lam_f)
         + frontier @ scaling_hamiltonian(kappa_chain, lam_f) @ frontier)
assert abs(slope - (average_next - average_n)) < 1e-12

print(f"Chain: {sites} sites, {electrons} electrons, spacing {spacing:.1f} bohr,"
      f" on-site kappa {onsite:.1f} Ha")
print(f"  mean-field interaction = {mean_field(lam_n):.6f} Ha")
print(f"  average over configurations = {average_n:.6f} Ha")
print(f"  localized correction = {scaling_energy(kappa_chain, lam_n):.6f} Ha")
print(f"  added charge f = {fraction:.1f}: global {global_chain:.6f},"
      f" localized {scaling_energy(kappa_chain, lam_f):.6f} Ha")
print(f"  addition energy: corrected slope {slope:.6f},"
      f" enumerated {average_next - average_n:.6f} Ha")


# One electron spread evenly over a ring.
def ring_kernel(count):
    chord = spacing * np.sin(np.pi * np.arange(count) / count) / np.sin(np.pi / count)
    return 1 / np.sqrt(onsite ** -2 + chord ** 2)


def ring_curvature(count):
    return np.sum(ring_kernel(count)) / count


growth = 1024 * ring_curvature(1024) - 512 * ring_curvature(512)
assert abs(growth - 2 * np.log(2) / spacing) < 1e-3
for count in (2, 8, 32, 128):
    index = (np.arange(count)[:, None] - np.arange(count)[None, :]) % count
    ring_matrix = ring_kernel(count)[index]
    uniform = np.full((count, count), 1 / count)
    correction = scaling_energy(ring_matrix, uniform)
    assert abs(correction + 0.5 * ring_curvature(count) - 0.5 * onsite) < 1e-12
    print(f"Ring M={count}: global curvature {ring_curvature(count):.6f},"
          f" localized correction {correction:.6f} Ha")
print(f"Growth of M*kappa_M from M=512 to 1024 = {growth:.6f} Ha;"
      f" (2/a) ln 2 = {2 * np.log(2) / spacing:.6f} Ha")
print("OK")
```

Printed output:

```
Exchange constant C_x = 0.930526; tau = 1.237797
H atom, parent: E(1) = -0.457068 Ha, E(1/2) = -0.279063 Ha
H atom eigenvalues: eps(1) = -0.246928, eps(1/2) = -0.467643 Ha
Integral of eps over f: to 1 -0.457068, to 1/2 -0.279063 Ha
Effective curvature from E(1), E(1/2) = 0.404229 Ha
Frozen curvature, orbital of f=1   = 0.380134 Ha
Frozen curvature, orbital of f=1/2 = 0.428119 Ha
f=0.25: line minus E = 0.034516, parabola = 0.037897 Ha
f=0.50: line minus E = 0.050529, parabola = 0.050529 Ha
f=0.75: line minus E = 0.039136, parabola = 0.037897 Ha
H2+ at R = 10 bohr: parent E = -0.533354 Ha
  lambda_11 = 0.5000, lambda_12 = 0.5000
  kappa_11 = 0.428014, kappa_12 = 0.100334 Ha
  curvature of delocalized orbital = 0.195152 Ha
  global correction = 0.000000 Ha
  localized correction = 0.081920 Ha = 2.229 eV
  E minus parent H atom: before -0.076286, after 0.005634 Ha
  parent energy, electron on one site = -0.451266 Ha
  orbital energy -0.517945, shift -0.050167, sum -0.568113 Ha
  parent removal reference E_H - 1/R = -0.557068 Ha
  dipole length d = 4.9808 bohr, gap = 3.608e-04 Ha
  localization limit w = 4d^2/gap^2 = 7.623e+08 bohr^2/Ha^2
H2+ at R = 20 bohr: parent E = -0.545628 Ha
  lambda_11 = 0.5000, lambda_12 = 0.5000
  kappa_11 = 0.428116, kappa_12 = 0.050024 Ha
  curvature of delocalized orbital = 0.170242 Ha
  global correction = 0.000000 Ha
  localized correction = 0.094523 Ha = 2.572 eV
  E minus parent H atom: before -0.088560, after 0.005963 Ha
  parent energy, electron on one site = -0.451105 Ha
  orbital energy -0.492640, shift -0.025012, sum -0.517652 Ha
  parent removal reference E_H - 1/R = -0.507068 Ha
  relaxation error predicted from atom = 0.005972 Ha
Chain: 6 sites, 2 electrons, spacing 2.0 bohr, on-site kappa 0.5 Ha
  mean-field interaction = 0.573713 Ha
  average over configurations = 0.695203 Ha
  localized correction = 0.121490 Ha
  added charge f = 0.4: global 0.031912, localized 0.157081 Ha
  addition energy: corrected slope 0.679768, enumerated 0.679768 Ha
Ring M=2: global curvature 0.426777, localized correction 0.036612 Ha
Ring M=8: global curvature 0.280557, localized correction 0.109721 Ha
Ring M=32: global curvature 0.115574, localized correction 0.192213 Ha
Ring M=128: global curvature 0.039800, localized correction 0.230100 Ha
Growth of M*kappa_M from M=512 to 1024 = 0.693209 Ha; (2/a) ln 2 = 0.693147 Ha
OK
```
